# Two derivations of the electron-sheath entry condition

## Definitions and conventions

An absorbing electrode is held positive with respect to a plasma. The coordinate $x$ points towards the electrode, and $\phi(x)$ is the potential, with $\phi=0$ at the sheath edge. The layer next to the electrode is an electron sheath: it repels ions, attracts electrons and carries negative net charge.

Electrons have mass $m$, charge $-e$, density $n_e$ and drift speed $V>0$ towards the electrode. Their pressure is $n_e kT_e$ with constant $T_e$, so $kT_e/m$ is the variance of the electron velocity about the drift. Ions are singly charged with mass $M$ and temperature $T_i$. A subscript $s$ marks edge values, with $n_e=n_i=n_s$ there. The ions are in Boltzmann equilibrium,
$$n_i=n_s\,e^{-e\phi/kT_i}. \tag{1}$$
Define
$$c=\sqrt{\frac{k(T_e+T_i)}{m}} .$$

The result to be derived is $V_s\ge c$, within this isothermal fluid model. It holds under a condition that must be stated: the electron density falls from the sheath edge towards the electrode. Without it, a second family of solutions with slow electrons exists.

## First derivation: from the sheath side

The sheath is taken as planar, steady, collisionless and free of sources. It is thin compared with the plasma, so on its own scale the field vanishes at the edge.

**Electron response.** Flux conservation and the momentum equation read
$$n_eV=n_sV_s,\qquad mV\,dV=e\,d\phi-kT_e\frac{dn_e}{n_e}. \tag{2}$$
The field term is positive because electrons gain energy as $\phi$ rises. The first relation gives $dV=-V\,dn_e/n_e$. Inserting this in the second,
$$(kT_e-mV^2)\frac{dn_e}{n_e}=e\,d\phi
\quad\Rightarrow\quad
\frac{dn_e}{d\phi}=\frac{e\,n_e}{kT_e-mV^2}. \tag{3}$$
Fast electrons ($mV^2>kT_e$) thin out as the potential rises; slow ones become denser.

**Small potentials.** Poisson's equation is $\phi''=(e/\varepsilon_0)(n_e-n_i)$. From (1), $dn_i/d\phi=-en_s/kT_i$ at the edge. To first order in $\phi$,
$$\phi''=\kappa^2\phi,\qquad
\kappa^2=\frac{n_se^2}{\varepsilon_0}\left[\frac{1}{kT_i}-\frac{1}{mV_s^2-kT_e}\right]. \tag{4}$$
A potential that leaves zero monotonically needs $\kappa^2\ge0$. There are three ranges:

- $mV_s^2<kT_e$: the second term adds to the first, $\kappa^2>0$, and the electron density rises with $\phi$.
- $kT_e<mV_s^2<k(T_e+T_i)$: $\kappa^2<0$, and the potential oscillates in space.
- $mV_s^2>k(T_e+T_i)$: $\kappa^2>0$, and the electron density falls.

**The slow range.** An absorbing electrode returns no electrons, and a rising potential turns none back. In a collisionless sheath all electrons therefore move forward. Let $f(v)$ be their distribution at the edge. Each group keeps its flux $f v\,dv$ while its speed grows to $\sqrt{v^2+2e\phi/m}$, so
$$n_e(\phi)=\int_0^\infty f(v)\,\frac{v}{\sqrt{v^2+2e\phi/m}}\,dv. \tag{5}$$
The integrand falls as $\phi$ rises, and so does the density. The rising density of the first range is therefore not realized, and that branch of the fluid model is discarded. This rules out the isothermal response (3) at slow drift. It does not rule out slow entry in a kinetic description, as the remarks on the electron closure show.

**Finite potentials.** Linearization does not settle the equality $V_s=c$, nor the singular case $mV_s^2=kT_e$. Write $n_e=n_se^{-s}$ with $s>0$, so that $V=V_se^{s}$. Integrating (2) from the edge gives
$$e\phi=\frac{mV_s^2}{2}\left(e^{2s}-1\right)-kT_e\,s. \tag{6}$$
If $mV_s^2<kT_e$, small positive $s$ gives negative $\phi$, so no thinning solution starts from the edge. If $mV_s^2\ge kT_e$, then $d(e\phi)/ds=mV_s^2e^{2s}-kT_e>0$ for $s>0$, and each $\phi>0$ has one $s$.

By (1), $n_e>n_i$ means $s<e\phi/kT_i$, or $kT_i s<e\phi$. With (6) this becomes
$$mV_s^2\,\frac{e^{2s}-1}{2}>k(T_e+T_i)\,s. \tag{7}$$
Since $(e^{2s}-1)/2>s$ for $s>0$, condition (7) holds throughout the sheath when $V_s\ge c$. When $V_s<c$ it fails for small $s$, because $(e^{2s}-1)/2s\to1$. The layer next to the edge would then carry positive charge.

**Why positive charge there is fatal.** Multiply Poisson's equation by $\phi'$ and integrate from the edge, where $\phi'=0$:
$$\frac{\varepsilon_0}{2}\phi'^2=e\int_0^{\phi}(n_e-n_i)\,d\phi. \tag{8}$$
From (2), $n_e e\,d\phi=mn_sV_s\,dV+kT_e\,dn_e$, so the integral can be done:
$$\frac{\varepsilon_0}{2}\phi'^2=n_s\Big[mV_s(V-V_s)+kT_e\Big(\frac{V_s}{V}-1\Big)-kT_i\big(1-e^{-e\phi/kT_i}\big)\Big]. \tag{9}$$
If $n_e<n_i$ next to the edge, the right side of (8) is negative while the left side cannot be. No sheath with zero edge field exists. If $V_s\ge c$, the right side is positive for all $\phi>0$, and $dx=d\phi/\phi'$ gives a monotone sheath. Within this model, and with falling electron density, $V_s\ge c$ is both necessary and sufficient.

**The marginal sheath.** At $V_s=c$, expanding (6) to second order gives $e\phi/kT_i=s+(1+T_e/T_i)s^2$. The charge difference is then $n_e-n_i\simeq n_s(1+T_e/T_i)s^2$, with $s\simeq e\phi/kT_i$. Poisson's equation has a quadratic right side, and its solution that vanishes far from the electrode is
$$\frac{e\phi}{kT_i}\simeq\frac{6\,T_i}{T_e+T_i}\,\frac{\lambda_i^2}{(x_0-x)^2},\qquad \lambda_i^2=\frac{\varepsilon_0kT_i}{n_se^2}, \tag{10}$$
where $x_0$ is a constant. The step $s\simeq e\phi/kT_i$ requires $e\phi/kT_i\ll T_i/(T_e+T_i)$. For $T_e/T_i=60$, as in the example below, (10) overestimates the field by a third already at $e\phi/kT_i=0.01$. The potential approaches the edge value as an inverse square, whereas for $V_s>c$ it does so exponentially. A marginal sheath therefore needs a stated convention for its thickness.

**Strong bias.** For $V_s$ near $c$ and $e\phi\gg k(T_e+T_i)$, $V\simeq\sqrt{2e\phi/m}$ and the first term of (9) dominates. With current density $j=en_sV_s$,
$$\phi'^2\simeq\frac{2mj}{\varepsilon_0e}\sqrt{\frac{2e\phi}{m}} .$$
Taking the root and integrating $\phi^{-1/4}d\phi$ over a distance $d$ gives $j=\tfrac49\varepsilon_0\sqrt{2e/m}\,\phi^{3/2}/d^2$, the Child law for electrons. The approach is slow. For $T_e/T_i=60$, with $d$ measured from the point of half ion density, the current exceeds this value by a factor 2.3 at $e\phi=6.7\,kT_e$ and 1.36 at $e\phi=100\,kT_e$.

## Second derivation: from the plasma side

Now consider the presheath, of length $L$, which delivers the electrons. It is quasineutral, $n_e\simeq n_i=n$, and the question is where this ceases to be possible. Let $A(x)$ be the cross-section of the flow, with $A'\le0$ towards a small electrode. Let $S$ be the ionization rate per electron and $\nu$ the drag rate, which includes the drag from electrons born at rest. The balances are
$$(AnV)'=AnS,\qquad mVV'=e\phi'-kT_e\frac{n'}{n}-m\nu V,\qquad e\phi'=-kT_i\frac{n'}{n}. \tag{11}$$
The last is (1) differentiated. Eliminating $\phi'$ from the second,
$$VV'+\nu V=-c^2\frac{n'}{n}. \tag{12}$$
Both pressures now push the electrons: their own directly, and that of the ions through the field. This is why the temperatures add. The first balance gives $n'/n=S/V-V'/V-A'/A$. Substituting and multiplying by $V$,
$$(c^2-V^2)V'=R,\qquad R=c^2S+\nu V^2-c^2V\frac{A'}{A}. \tag{13}$$
Every term of $R$ is non-negative. Where $R>0$, a flow that starts slowly accelerates, and its slope diverges as $V\to c$.

It remains to show that neutrality cannot be lost earlier. From (12) and the ion balance,
$$e\phi'=\frac{T_i}{T_e+T_i}\,(mVV'+m\nu V).$$
Write $R=rc^3/L$, where $r$ is of order one and varies on the scale $L$. Differentiating $V'=R/(c^2-V^2)$, the most singular part of $V''$ is $2VR^2/(c^2-V^2)^3$. The charge that Poisson's equation demands is then, near $V=c$,
$$\frac{n_e-n_i}{n}=\frac{\varepsilon_0\phi''}{en}\simeq 2r^2\frac{V^2}{c^2}\,\frac{\varepsilon_0kT_i}{ne^2L^2}\left(1-\frac{V^2}{c^2}\right)^{-3}. \tag{14}$$
Further below $c$ the remaining terms matter too, but they are also proportional to $1/L^2$. At any fixed $V<c$ the imbalance thus vanishes as the Debye length becomes small compared with $L$. The slowly varying solution can lose neutrality no earlier than $V=c$, so again $V_s\ge c$.

Equation (13) adds that a presheath starting from slow flow cannot pass $c$ while neutral. In the limit of small Debye length the entry speed is therefore $V_s=c$.

**A converging presheath.** For $S=\nu=0$, integrate (12) from rest at density $n_0$: $V^2/2=-c^2\ln(n/n_0)$. At $V=c$,
$$n_s=n_0e^{-1/2},\qquad \Delta\phi=\frac{kT_i}{e}\ln\frac{n_0}{n_s}=\frac{kT_i}{2e}. \tag{15}$$
The field supplies $kT_i/2$ of the drift energy $k(T_e+T_i)/2$, a share $T_i/(T_e+T_i)$. When $T_i\ll T_e$, the electrons are driven almost entirely by their own pressure.

## What each derivation assumes

Both use Boltzmann ions and isothermal electrons, and so both inherit any error in these closures. They differ in the rest.

The sheath-side argument needs no knowledge of the presheath. It requires a collisionless, source-free planar layer with zero edge field, and it needs falling electron density to remove the slow branch. It gives an inequality, and it also shows that a sheath exists for every speed allowed.

The plasma-side argument permits drag, convergence and weak ionization. The ions born must flow away much more slowly than $\sqrt{kT_i/M}$ for (1) to hold. This requires $SL/c\ll\sqrt{kT_i/M}/c$, about $5\times10^{-4}$ in the argon example below. In exchange it assumes scale separation, a slow start and a potential that varies on the scale $L$ up to the edge. This last assumption excludes the slow branch of (4), which would be a Debye-scale layer added to the plasma solution. The argument gives the speed actually delivered, but does not show that a sheath can follow.

Two limits show the role of the temperatures. For $T_i\to0$, $c\to\sqrt{kT_e/m}$: the required speed stays finite because, by (3), the electron density falls with rising potential only if $mV^2>kT_e$. For $T_e\to0$, $c\to\sqrt{kT_i/m}$, the mirror image of the Bohm condition for cold ions, with the two species exchanged.

## Worked example: a small electrode in argon

Take rough typical values for a low-pressure argon discharge: $T_e=3$ eV, $T_i=0.05$ eV (temperatures as energies), bulk density $n_0=10^9$ cm$^{-3}$, and gas at 1 mTorr and 300 K. The electrode is 20 V above the sheath edge, and the presheath is the converging one of (15).

The thermal speed is $\sqrt{kT_e/m}=7.264\times10^5$ m/s, so
$$c=7.264\times10^5\sqrt{3.05/3}=7.32\times10^5\ \text{m/s}=7.32\times10^7\ \text{cm/s}.$$
The drift energy is $3.05/2=1.53$ eV. The ions raise the speed by only 0.8 %, so the oscillating range of (4) is equally narrow. Its exclusion also rests on an exactly vanishing edge field. Here an edge field of at most 0.07 V/cm carries the potential through the positive layer, while a spherical presheath of radius 0.5 cm already has 0.35 V/cm at $V=0.8\,c$. The edge density is $0.607\,n_0=6.07\times10^8$ cm$^{-3}$, and $j=en_sc=7.1$ mA/cm$^2$. The presheath drop is 25 mV, and the field supplies 1.6 % of the drive.

The edge Debye length $\lambda_D=\sqrt{\varepsilon_0kT_e/n_se^2}$ is 0.052 cm. Solving (2) numerically for $V$ at each potential and using (9) gives:

| $\phi$ (V) | $n_e/n_s$ | $n_i/n_s$ | field strength (V/cm) |
|---|---|---|---|
| 0.05 | 0.89 | 0.37 | 5.7 |
| 0.5 | 0.70 | $4.5\times10^{-5}$ | 28 |
| 5 | 0.41 | negligible | 76 |
| 20 | 0.24 | negligible | 125 |

The ions disappear within a few tenths of a volt, while the electrons thin slowly. In the last row $V=c/0.2433$, or $4.144$ thermal speeds. The drift energy there is 25.8 eV, more than the 21.5 eV of entry energy plus bias; the excess is work of the electron pressure, sustained by the heat that constant $T_e$ implies. The bracket in (9), in units of $kT_e$, is $1.008(4.144-1.008)+0.243-1-0.017=2.39$. The field strength is then $\sqrt{2\times2.39}\times3\ \text{V}/0.0523\ \text{cm}=125$ V/cm.

Numerical quadrature of $d\phi/\phi'$, from the point where the ion density has halved to the electrode, gives a thickness of $4.98\,\lambda_D=0.26$ cm. The planar treatment requires the electrode to be clearly larger than this. Scale separation in the presheath fails for a small electrode. For spherical convergence that reaches $c$ at a radius of 0.5 cm, the quasineutral profile demands a charge imbalance of 15 % at $V=0.9\,c$. The same fluid solved together with Poisson's equation must pass $V=\sqrt{kT_e/m}$ where the field is $2kT_e/er$, 12 V/cm at this radius. It loses 10 % of its neutrality at $0.79\,c$, and reaches $c$ only where $n_i/n_e=0.12$ and the potential is 128 mV above the bulk. Its sheath is 0.18 cm thick and the current density at the electrode is 17 mA/cm$^2$. At a radius of 2 cm, $n_i/n_e$ at $V=c$ is 0.64; at 30 cm it is 0.97 and the planar numbers are recovered. The 0.8 % by which $c$ exceeds the thermal speed is thus resolved only for radii of tens of centimetres.

The discarded branch can be illustrated with $V_s=0.5\sqrt{kT_e/m}$. At the same bias, numerical integration of the sheath equations gives an electron density at the electrode 890 times the edge value. An absorbing surface cannot sustain such a pile-up of one-way electrons.

## How far the model can be trusted

**Electron closure.** Collisionless electrons need not stay isothermal. If their pressure varies as $n_e^3$, the adiabatic law for one-dimensional motion, $dp_e/dn_e$ at the edge is $3kT_e$. The threshold becomes $\sqrt{k(3T_e+T_i)/m}$, which is 1.72 times larger here.

A half-Maxwellian cut from the bulk distribution shows the difficulty. Its mean speed is $0.80\sqrt{kT_e/m}$, but its variance corresponds to only $0.36\,T_e$. With that smaller temperature the isothermal threshold is $\sqrt{0.363+0.017}=0.62$ in the same unit, and the distribution passes. Yet (5) gives for it
$$\frac{n_e}{n_s}=e^{\psi}\operatorname{erfc}\sqrt{\psi}\simeq1-2\sqrt{\psi/\pi},\qquad \psi=\frac{e\phi}{kT_e}.$$
Near the edge this falls faster than the linear decrease of the ions, so the charge has the wrong sign. Its slowest electrons are the cause. The wrong sign extends only to about 1 mV here, and an edge field of about 0.09 V/cm would carry the potential through it. The converse also occurs. Linearizing (5) gives the kinetic condition $\langle v^{-2}\rangle\le m/kT_i$. A one-way log-normal distribution with variance $kT_e/m$ and mean $0.75\sqrt{kT_e/m}$, well below $c$, satisfies it and keeps $n_e>n_i$ up to the electrode. The fluid condition is thus a statement about a closure, and is neither sufficient nor necessary for a kinetic sheath.

**Current.** The fluid flux $n_sc$ is 1.53 times the one-sided thermal flux $n_0\sqrt{kT_e/2\pi m}$ of the undisturbed bulk. A collisionless Maxwellian reservoir facing a plane surface supplies only the latter, about $7.1/1.53=4.6$ mA/cm$^2$. Convergence on a sphere does not help: with its surface 25 mV above the bulk it collects at most 4.7 mA/cm$^2$ from collisionless electrons. Unless some scattering acts in the presheath, the fluid value at the sheath edge is too high by about this factor.

**Ions.** A tenfold larger effective $T_i$, as a broader ion velocity distribution might give, raises $c$ by only 7 %. Inside the sheath the Boltzmann law fails sooner, because ionization creates new ions there. With gas density $3.2\times10^{13}$ cm$^{-3}$ and a rough ionization cross section of $5\times10^{-17}$ cm$^2$, an electron ionizes with probability about $4\times10^{-4}$ in crossing. Ions move more slowly by roughly $\sqrt{M/m}\approx270$, so their density could reach 0.11 of the electron density. This exceeds the Boltzmann value over most of the potential drop. It is an order-of-magnitude estimate, not a bound. Following ions born at rest with the same constant cross section gives up to 0.145. An energy-dependent cross section gives a peak of roughly 0.07 to 0.25, depending on how the electron energies are taken.

**Collisions.** A rough total cross section of $2\times10^{-15}$ cm$^2$ gives a mean free path of about 15 cm. The sheath is 1.7 % of this, so neglecting electron collisions in it is reasonable. A presheath of centimetre size is also much shorter than this path, and than the Coulomb free path of roughly 90 m. Binary collisions therefore cannot maintain the isothermal pressure that drives the flow in (15).

**Current balance.** Suppose the rest of the wall emits no electrons, has the same edge density and collects ions at speed $\sqrt{kT_e/M}$. Its net ion current is largest when it repels all electrons; any electrons it collects reduce that current. The electrode current can then be balanced only if the ratio of electrode to wall area is below $\sqrt{m/M}\sqrt{T_e/(T_e+T_i)}=0.0037$. This figure uses the fluid current; with the one-sided thermal flux it becomes 0.0056. An electrode above the bound would drive the plasma potential up, and the assumed bias could not be kept.

**Steadiness.** Electrons drifting through ions can excite ion-acoustic waves. For a uniform plasma at the edge density, with Maxwellian electrons drifting at $c$ and Maxwellian ions at rest, the waves obey
$$1+\frac{1+\zeta_eZ(\zeta_e)}{q^2\lambda_D^2}+\frac{T_e}{T_i}\,\frac{1+\zeta_iZ(\zeta_i)}{q^2\lambda_D^2}=0,$$
$$\zeta_e=\frac{\omega/q-c}{\sqrt{2kT_e/m}},\qquad \zeta_i=\frac{\omega/q}{\sqrt{2kT_i/M}},$$
where $q$ is the wave number, $\omega$ the frequency and $Z$ the plasma dispersion function. Solving by the secant method on a grid of $q$ gives the fastest growth near $q\lambda_D=0.65$, with a growth rate of about a quarter of the ion plasma frequency. The growth time is 0.77 µs, in which a signal at speed $\sqrt{kT_e/M}$ travels 0.21 cm. The group velocity at this wave number is about 0.8 of that speed, so the growth length is nearer 0.17 cm. Growth rate and group velocity both vary with $q$; among wave numbers up to $q\lambda_D=1$ the shortest growth length is about 0.11 cm. Taking the best of these wave numbers at each point of the quasineutral spherical presheath gives a rough upper gain of 3 e-folds for a radius of 0.5 cm and 12 for 2 cm. For the larger electrodes the waves can thus become large before reaching the sheath. The steady profile should then be read as a model of the mean state, with an error this estimate does not fix.

Numbers in the example were calculated in double precision.
